**Convergence of plain and diagonally accelerated lambda iteration**

The program studies $S=(1-\epsilon)\Lambda S+\epsilon B$ in a slab, where $S$ is the source function, $\Lambda$ the transfer operator, $\epsilon$ the thermal coupling parameter (the photon destruction probability when stimulated emission is negligible) and $B=1$ the Planck function. It asserts that the finite-volume operator agrees, within stated tolerances, with an integral kernel, an escape integral and the surface value $\sqrt\epsilon$ of a thick slab. It also asserts the two-sided bounds on both spectral gaps and the row-sum floor of the diagonal scheme. Plain step counts are compared with the gap, and the late error ratio of the diagonal scheme with its spectral radius. For a slab of optical thickness $10^6$ and $\epsilon=10^{-4}$, the output shows 68,851 plain steps and 65 diagonal steps. With core photons defined as those for which the cell's optical width $\phi\Delta$ exceeds one, the core part of the diagonal alone gives about two thirds of the full spectral gap, a share that depends on this cut, while the wing part alone leaves the plain rate almost unchanged. Further runs show escape-limited convergence in thin slabs, the surviving dependence on $\epsilon$ with equal cells, and the slowing of the diagonal scheme on finer grids.

## Numerical check

```python
"""Spectral radii of plain and diagonally accelerated lambda iteration.

Result under test, for S = (1-eps) Lambda S + eps B in a slab with B = 1:
  plain gap delta = 1-rho satisfies eps < delta <= eps+(1-eps)*P_escape;
  diagonal gap lies between delta/max(m) and delta/<m>, with
  m = 1-(1-eps)*diag(Lambda), and is at least the smallest ratio
  (eps+(1-eps)*E)/(eps+(1-eps)*p), E = direct escape from the slab,
  p = 1-diag(Lambda) = departure from the cell in the discrete operator
  (not the average over photons emitted evenly throughout the cell).
On cells growing with depth this floor does not vanish with eps.
Symbols: tau = frequency-integrated optical depth (Doppler units),
phi = normalized Doppler profile, mu = direction cosine, kappa = mu/phi.
All quantities are dimensionless; the source function is in units of B.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import expn

# Frequency and angle quadratures; the omitted far wing escapes freely.
FREQ_STEP = 0.08
freq = FREQ_STEP * np.arange(56)
phi = np.exp(-freq**2) / np.sqrt(np.pi)
freq_weight = 2 * FREQ_STEP * np.ones(freq.size)
freq_weight[0] = FREQ_STEP
emission = freq_weight * phi
nodes, node_weights = np.polynomial.legendre.leggauss(4)
mus, mu_weights = (nodes + 1) / 2, node_weights / 2
assert abs(emission.sum() - 1) < 1e-8


class Slab:
    """Finite-volume transfer operator for given spacings of depth points."""

    def __init__(self, spacing):
        self.depth = np.r_[0, np.cumsum(spacing)]
        self.width = 0.5 * (np.r_[spacing, 0] + np.r_[0, spacing])
        n = self.width.size
        inverse = 1 / spacing
        laplacian = np.diag(np.r_[inverse, 0] + np.r_[0, inverse])
        laplacian -= np.diag(inverse, 1) + np.diag(inverse, -1)
        faces = np.zeros((n, n))
        faces[0, 0] = faces[-1, -1] = 1
        absorb = np.diag(self.width)
        green = np.zeros((n, n))
        self.diag_by_freq = np.zeros((freq.size, n))
        for k in range(freq.size):
            for mu, wmu in zip(mus, mu_weights):
                kappa = mu / phi[k]
                ray = np.linalg.inv(absorb + kappa**2 * laplacian + kappa * faces)
                green += emission[k] * wmu * ray
                self.diag_by_freq[k] += emission[k] * wmu * np.diag(ray) * self.width
        self.matrix = green * self.width[None, :]
        root = np.sqrt(self.width)
        self.symmetric = root[:, None] * 0.5 * (green + green.T) * root[None, :]
        self.diagonal = np.diag(self.matrix).copy()
        self.direct_escape = 1 - self.matrix.sum(axis=1)
        self.mean_escape = self.width @ self.direct_escape / self.width.sum()
        assert self.matrix.min() > -1e-9
        assert self.direct_escape.min() > 0


def log_spacing(thickness, per_decade):
    count = int(round(per_decade * np.log10(thickness / 2 / 0.01))) + 1
    half = np.geomspace(0.01, thickness / 2, count)
    step = np.diff(np.r_[0, half])
    ratio = half[-1] / half[-2]
    return np.r_[step, step[::-1]], (ratio - 1 / ratio) / 2


def spectral_gap(slab, eps, approximate):
    """One minus the spectral radius for a diagonal approximate operator."""
    m = 1 - (1 - eps) * approximate
    system = np.eye(m.size) - (1 - eps) * slab.symmetric
    iteration = np.eye(m.size) - system / np.sqrt(np.outer(m, m))
    return 1 - np.max(np.abs(np.linalg.eigvalsh(iteration)))


def solve(slab, eps):
    n = slab.width.size
    return np.linalg.solve(np.eye(n) - (1 - eps) * slab.matrix, eps * np.ones(n))


def count_steps(slab, eps, approximate, start, tolerance):
    """Iterate the source function until its true error is below tolerance."""
    exact = solve(slab, eps)
    scatter = (1 - eps) * slab.matrix
    m = 1 - (1 - eps) * approximate
    source = np.full(exact.size, float(start))
    steps = 0
    while np.abs(source - exact).max() > tolerance:
        source = source + (scatter @ source + eps - source) / m
        steps += 1
        assert steps < 200000
    return steps


def stop_on_change(slab, eps, approximate, threshold):
    """Stop on a small relative correction; return steps and true error."""
    exact = solve(slab, eps)
    m = 1 - (1 - eps) * approximate
    source = np.ones(exact.size)
    for step in range(1, 200000):
        new = source + ((1 - eps) * slab.matrix @ source + eps - source) / m
        change = np.max(np.abs(new - source) / new)
        source = new
        if change < threshold:
            return step, np.max(np.abs(source - exact) / exact)
    raise AssertionError("no stop")


def check_bounds(slab, eps):
    """Compare eigenvalues with the two-sided bounds and the escape floor."""
    zero = np.zeros(slab.width.size)
    plain = spectral_gap(slab, eps, zero)
    diag = spectral_gap(slab, eps, slab.diagonal)
    m = 1 - (1 - eps) * slab.diagonal
    mode = np.linalg.eigh(slab.symmetric)[1][:, -1]
    upper = plain / (mode**2 @ m)
    floor = np.min((eps + (1 - eps) * slab.direct_escape) / m)
    assert eps < plain <= eps + (1 - eps) * slab.mean_escape + 1e-11
    assert plain / m.max() <= diag * (1 + 1e-7)
    assert diag <= upper * (1 + 1e-7)
    assert floor <= diag * (1 + 1e-7)
    return plain, diag, floor, upper


# The operator against the integral kernel, for a smooth source function.
test_slab = Slab(np.full(200, 0.1))


def test_source(t):
    return 1 - 0.9 * np.exp(-t / 5)


def kernel(s):
    return 0.5 * np.sum(emission * phi * expn(1, phi * s))


point = 50
tau_point = test_slab.depth[point]
left = quad(lambda s: kernel(s) * test_source(tau_point - s), 0, tau_point)[0]
right = quad(lambda s: kernel(s) * test_source(tau_point + s), 0, 20 - tau_point)[0]
j_integral = left + right
j_matrix = (test_slab.matrix @ test_source(test_slab.depth))[point]
# Four angles and finite cells limit the agreement.
assert abs(j_matrix / j_integral - 1) < 5e-3
print(f"Kernel test, mean intensity at tau=5 [B]: integral {j_integral:.5f}, matrix {j_matrix:.5f}")

# Main slab.
THICKNESS, PER_DECADE, TOL = 1e6, 8, 1e-3
spacing, growth = log_spacing(THICKNESS, PER_DECADE)
main = Slab(spacing)
none = np.zeros(main.width.size)
escape_integral = np.sum(freq_weight * (0.5 - expn(3, phi * THICKNESS))) / THICKNESS
assert abs(main.mean_escape / escape_integral - 1) < 0.05  # coarse depth cells
print(f"Main slab: T={THICKNESS:.0e}, points per decade={PER_DECADE}, depth points={main.width.size}")
print(f"Relative cell width a=Delta/tau: {growth:.4f}; a/4={growth / 4:.4f}")
print(f"Mean escape probability P: integral {escape_integral:.4e}, matrix {main.mean_escape:.4e}")
lambda_deficit = 1 - np.linalg.eigvalsh(main.symmetric)[-1]
print(f"1-lambda_1 of main slab: {lambda_deficit:.4e}")

print("Gaps 1-rho (dimensionless): eps, plain, diagonal, diagonal floor")
gaps = {}
for eps in (1e-2, 1e-3, 1e-4, 1e-5):
    gaps[eps] = check_bounds(main, eps)
    print(f"  {eps:.0e}  {gaps[eps][0]:.5e}  {gaps[eps][1]:.5f}  {gaps[eps][2]:.5f}")
assert gaps[1e-5][0] < 2e-3 * gaps[1e-2][0]
assert gaps[1e-5][1] > 0.1 * gaps[1e-2][1]

print(f"Steps from S=0 to max error {TOL:.0e} B: eps, plain, plain predicted, diagonal")
for eps in (1e-2, 1e-3, 1e-4):
    plain_steps = count_steps(main, eps, none, 0, TOL)
    diag_steps = count_steps(main, eps, main.diagonal, 0, TOL)
    predicted = np.log(TOL) / np.log1p(-gaps[eps][0])
    assert abs(plain_steps / predicted - 1) < 0.02
    assert diag_steps <= np.ceil(np.log(TOL) / np.log1p(-gaps[eps][2]))
    print(f"  {eps:.0e}  {plain_steps:d}  {predicted:.0f}  {diag_steps:d}")

EPS = 1e-4
exact = solve(main, EPS)
# Surface law of a thick slab; the coarse depth grid limits the agreement.
assert abs(exact[0] / np.sqrt(EPS) - 1) < 0.08
print(f"eps={EPS:.0e}: surface S {exact[0]:.5f} B, sqrt(eps) {np.sqrt(EPS):.5f}, midplane S {exact[exact.size // 2]:.5f} B")
thermal_start = count_steps(main, EPS, none, 1, TOL)
assert 1 / EPS < thermal_start < np.log(1 / TOL) / EPS + 1
print(f"Plain steps from S=B to max error {TOL:.0e} B: {thermal_start:d}")

# Observed late error reduction of the diagonal scheme.
error = exact.copy()
m_main = 1 - (1 - EPS) * main.diagonal
for _ in range(2000):
    updated = error - (error - (1 - EPS) * main.matrix @ error) / m_main
    reduction = np.abs(updated).max() / np.abs(error).max()
    error = updated / np.abs(updated).max()
assert abs(reduction - (1 - gaps[EPS][1])) < 1e-3
print(f"Diagonal scheme: observed error ratio {reduction:.5f}, spectral radius {1 - gaps[EPS][1]:.5f}")

plain_stop, plain_error = stop_on_change(main, EPS, none, 1e-3)
diag_stop, diag_error = stop_on_change(main, EPS, main.diagonal, 1e-3)
assert plain_error > 0.3 and diag_error < 0.1
print("Stop at relative correction 1e-3, start S=B: steps and true max relative error")
print(f"  plain {plain_stop:d}, {plain_error:.4f}; diagonal {diag_stop:d}, {diag_error:.4f}")

# Which photons make the diagonal effective?
is_core = phi[:, None] * main.width[None, :] > 1
core_diagonal = np.sum(main.diag_by_freq * is_core, axis=0)
wing_diagonal = main.diagonal - core_diagonal
core_gap = spectral_gap(main, EPS, core_diagonal)
wing_gap = spectral_gap(main, EPS, wing_diagonal)
assert core_gap > 0.3 * gaps[EPS][1]
assert wing_gap < 2 * gaps[EPS][0]
print(f"Gaps at eps={EPS:.0e}: core-only diagonal {core_gap:.5f}, wing-only diagonal {wing_gap:.5e}")
cell = int(np.argmin(np.abs(main.depth - 1e4)))
width = main.width[cell]
core_emission = np.sum(emission * is_core[:, cell])
wing_emission = np.sum(emission * ~is_core[:, cell])
core_leak = 1 - core_diagonal[cell] / core_emission
wing_kept = wing_diagonal[cell] / wing_emission
leave = 1 - main.diagonal[cell]
leave_estimate = 1 / (width * np.sqrt(np.log(width / np.sqrt(np.pi))))
escape_estimate = 1 / (4 * main.depth[cell] * np.sqrt(np.log(main.depth[cell] / np.sqrt(np.pi))))
assert core_leak < 1e-3 and wing_kept < 0.75
# Leading logarithmic estimates, hence the wide tolerances.
assert abs(leave / leave_estimate - 1) < 0.15
assert abs(main.direct_escape[cell] / escape_estimate - 1) < 0.25
print(f"Sample cell of the discrete operator: tau={main.depth[cell]:.1f}, width={width:.1f}")
print(f"  departure probability p {leave:.4e}, estimate {leave_estimate:.4e}")
print(f"  direct slab escape E {main.direct_escape[cell]:.4e}, estimate {escape_estimate:.4e}")
print(f"  core photons leaving cell {core_leak:.3e}, wing photons kept {wing_kept:.3f}")

print(f"Thickness limit at eps={EPS:.0e}: T, plain gap, 1/gap in steps")
thin_gaps = []
for thickness in (1e2, 1e4):
    thin = Slab(log_spacing(thickness, PER_DECADE)[0])
    thin_gaps.append(check_bounds(thin, EPS)[0])
    print(f"  {thickness:.0e}  {thin_gaps[-1]:.4e}  {1 / thin_gaps[-1]:.1f}")
print(f"  {THICKNESS:.0e}  {gaps[EPS][0]:.4e}  {1 / gaps[EPS][0]:.1f}")
assert thin_gaps[0] > 10 * EPS and thin_gaps[0] > thin_gaps[1] > gaps[EPS][0]

# Equal cells: the diagonal helps, but the dependence on eps remains.
CELL = 5.0
uniform = Slab(np.full(200, CELL))
middle = uniform.width.size // 2
kappa_grid = mus[None, :] / phi[:, None]
kept_formula = np.sum(emission[:, None] * mu_weights / np.sqrt(1 + 4 * kappa_grid**2 / CELL**2))
assert abs((1 - uniform.diagonal[middle]) / (1 - kept_formula) - 1) < 0.01
print(f"Equal cells: T={uniform.depth[-1]:.0f}, width={CELL:.0f}, p matrix {1 - uniform.diagonal[middle]:.5f}, formula {1 - kept_formula:.5f}")
print("  eps, plain gap, diagonal gap, upper bound, gain factor")
uniform_gaps = []
for eps in (1e-2, 1e-3):
    plain, diag, _, upper = check_bounds(uniform, eps)
    uniform_gaps.append(diag)
    print(f"  {eps:.0e}  {plain:.4e}  {diag:.4e}  {upper:.4e}  {diag / plain:.3f}")
assert uniform_gaps[1] < 0.25 * uniform_gaps[0]

print("Refinement at eps=1e-5: points per decade, a/4, floor, diagonal gap")
refined = []
for per_decade in (4, 8, 16):
    step, relative_width = log_spacing(THICKNESS, per_decade)
    grid = main if per_decade == PER_DECADE else Slab(step)
    _, diag, floor, _ = check_bounds(grid, 1e-5)
    assert 0.4 < floor / (relative_width / 4) < 1.5
    refined.append(diag)
    print(f"  {per_decade:d}  {relative_width / 4:.4f}  {floor:.4f}  {diag:.4f}")
assert refined[0] > refined[1] > refined[2]

print("finished without a failed check")
```

Output:

```
Kernel test, mean intensity at tau=5 [B]: integral 0.62780, matrix 0.62780
Main slab: T=1e+06, points per decade=8, depth points=127
Relative cell width a=Delta/tau: 0.2898; a/4=0.0725
Mean escape probability P: integral 3.7797e-06, matrix 3.7893e-06
1-lambda_1 of main slab: 5.1939e-07
Gaps 1-rho (dimensionless): eps, plain, diagonal, diagonal floor
  1e-02  1.00005e-02  0.15573  0.09063
  1e-03  1.00052e-03  0.09904  0.05528
  1e-04  1.00519e-04  0.07905  0.04845
  1e-05  1.05194e-05  0.07089  0.04752
Steps from S=0 to max error 1e-03 B: eps, plain, plain predicted, diagonal
  1e-02  688  687  38
  1e-03  6903  6901  57
  1e-04  68851  68717  65
eps=1e-04: surface S 0.01008 B, sqrt(eps) 0.01000, midplane S 0.99725 B
Plain steps from S=B to max error 1e-03 B: 39890
Diagonal scheme: observed error ratio 0.92095, spectral radius 0.92095
Stop at relative correction 1e-3, start S=B: steps and true max relative error
  plain 486, 1.8996; diagonal 91, 0.0112
Gaps at eps=1e-04: core-only diagonal 0.05308, wing-only diagonal 1.00520e-04
Sample cell of the discrete operator: tau=9130.5, width=2646.4
  departure probability p 1.4313e-04, estimate 1.3978e-04
  direct slab escape E 8.8551e-06, estimate 9.3657e-06
  core photons leaving cell 7.069e-05, wing photons kept 0.515
Thickness limit at eps=1e-04: T, plain gap, 1/gap in steps
  1e+02  1.1005e-02  90.9
  1e+04  1.6637e-04  6010.9
  1e+06  1.0052e-04  9948.3
Equal cells: T=1000, width=5, p matrix 0.16714, formula 0.16714
  eps, plain gap, diagonal gap, upper bound, gain factor
  1e-02  1.0799e-02  6.1544e-02  6.1544e-02  5.699
  1e-03  1.8063e-03  1.0753e-02  1.0753e-02  5.953
Refinement at eps=1e-5: points per decade, a/4, floor, diagonal gap
  4  0.1509  0.1051  0.1468
  8  0.0725  0.0475  0.0709
  16  0.0362  0.0219  0.0342
finished without a failed check
```
